**Writing spot of a probe in tunnelling and field emission**

The program computes the spot $W$, the diameter on a flat sample that receives half of the current, for a tip of body radius $R$ at gap $d$. In tunnelling, a sphere of radius $r$ gives $W\approx2\sqrt{\ln2\,(r+d)/\kappa}$, where $\kappa$ is the decay constant in the barrier. In field emission, a point emitter gives $W\approx2\sqrt{2\ln2\,d/\kappa}$, with $\kappa$ taken at the work function. The program asserts that these formulas agree, within stated tolerances, with integrated densities and with an Airy-function wave calculation. It also asserts the hyperboloid field law, the small-gap flight magnification and the smooth-apex spot, the last against 20,000 traced electrons. For a 20 nm tip, the output shows a tunnelling spot of 0.58 nm when an atom protrudes by 0.50 nm, but 2.4 nm when it protrudes by 0.25 nm. In field emission at 25 V and a gap of 8 nm, the traced smooth-apex spot is 8.5 nm and the point-emitter estimate is 2.0 nm.

## Verification by program

```python
# RESULT UNDER TEST: the writing spot of a probe is not its tip radius.
# Spot W = diameter on the flat sample that receives half of the current.
#   tunnelling, sphere of radius r at gap d:  W = 2 sqrt(ln2 (r+d)/kappa)
#   field emission, point emitter at gap d:   W = 2 sqrt(2 ln2 d/kappa)
#   field emission, smooth apex of radius R:  W^2 = (M Ws)^2 + Wq^2, where
#     Ws = source width, M = flight magnification, Wq = point-emitter width.
# Units: nm, eV, V. Trajectories use electron mass = 1 (energy = v^2/2 in eV).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import airy, j0

LN2 = np.log(2.0)
HB2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18        # hbar^2/2m, eV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9        # e^2/(4 pi eps0), eV nm

work = 4.5            # work function
R_tip = 20.0          # radius of the tip body
r_atom = 0.15         # radius of the protruding atom
V_tun, d_tun = 3.0, 0.8
V_fe, d_fe = 25.0, 8.0


def kappa_of(barrier):
    return np.sqrt(barrier / HB2M)


def half_current_diameter(rho, density):
    cum = cumulative_trapezoid(density * rho, rho, initial=0)
    return 2 * np.interp(0.5 * cum[-1], cum, rho)


# ---------------- tunnelling mode ----------------
kap_t = kappa_of(work - V_tun / 2)
kap_trap = quad(lambda s: kappa_of(work - V_tun * s), 0, 1)[0]
assert abs(kap_trap / kap_t - 1) < 0.02
rho = np.linspace(0, 12, 60001)


def sphere_density(radius, gap):
    dist = np.hypot(rho, radius + gap)
    return (radius / dist)**2 * np.exp(-2 * kap_t * (dist - radius))


def sphere_current(radius, gap):
    return 2 * np.pi * trapezoid(sphere_density(radius, gap) * rho, rho)


def tunnel_spot(radius, gap):
    return 2 * np.sqrt(LN2 * (radius + gap) / kap_t)


# the spherical wave obeys (r psi)'' = kappa^2 (r psi): finite differences
def radial_wave(x):
    return r_atom / x * np.exp(-kap_t * (x - r_atom))


x0, hx = 0.6, 1e-3
second = sum(c * (x0 + s * hx) * radial_wave(x0 + s * hx)
             for c, s in ((1, -1), (-2, 0), (1, 1))) / hx**2
assert abs(second / (kap_t**2 * x0 * radial_wave(x0)) - 1) < 1e-4

W_atom = half_current_diameter(rho, sphere_density(r_atom, d_tun))
W_body = half_current_diameter(rho, sphere_density(R_tip, d_tun))
W_body4 = half_current_diameter(rho, sphere_density(4 * R_tip, d_tun))
assert abs(tunnel_spot(r_atom, d_tun) / W_atom - 1) < 0.05
assert abs(tunnel_spot(R_tip, d_tun) / W_body - 1) < 0.01
assert abs(W_body4 / W_body - 2) < 0.06     # square root of radius, not radius

shares, spots = {}, {}
for h in (0.25, 0.50):
    i_atom = sphere_current(r_atom, d_tun)
    i_body = sphere_current(R_tip, d_tun + h)
    ratio = (np.exp(2 * kap_t * h) * r_atom**2 * (R_tip + d_tun + h)
             / (R_tip**2 * (r_atom + d_tun)))
    # neglected terms of relative order 1/(2 kappa (r+d)) = 6 percent
    assert abs(ratio / (i_atom / i_body) - 1) < 0.08
    shares[h] = i_atom / (i_atom + i_body)
    n_atom = sphere_density(r_atom, d_tun)
    n_body = sphere_density(R_tip, d_tun + h)
    spots[h] = half_current_diameter(rho, n_atom + n_body)
cross = (2 * trapezoid(np.sqrt(n_atom * n_body) * rho, rho)
         / trapezoid((n_atom + n_body) * rho, rho))
h_equal = brentq(lambda h: np.log(sphere_current(r_atom, d_tun)
                                  / sphere_current(R_tip, d_tun + h)), 0.05, 1)
h_formula = np.log(R_tip * (r_atom + d_tun) / r_atom**2) / (2 * kap_t)
assert abs(h_formula / h_equal - 1) < 0.03
image_mid = COUL * LN2 / d_tun              # image lowering at mid-gap
image_spot = np.sqrt(kap_t / kappa_of(work - V_tun / 2 - image_mid))


# ---------------- wave from a point emitter in a uniform field ----------------
def point_emitter_spot(V, d, kmax, rmax):
    F = V / d
    ell = (HB2M / F)**(1 / 3)
    k = np.linspace(0, kmax, 3001)
    eps = HB2M * k**2
    start = airy((work + eps) / (F * ell))
    end = airy((work + eps - V) / (F * ell))
    amp = (end[2] + 1j * end[0]) / (start[2] + 1j * start[0])
    r = np.linspace(0, rmax, 501)
    psi = trapezoid(j0(np.outer(r, k)) * (k * amp), k, axis=1)
    return half_current_diameter(r, abs(psi)**2)


kap_f = kappa_of(work)
W_point = 2 * np.sqrt(2 * LN2 * d_fe / kap_f)
W_point_wave = point_emitter_spot(V_fe, d_fe, 14, 5)
assert abs(W_point / W_point_wave - 1) < 0.05
# the same wave code below the barrier top; prefactors are of order 1/(kappa D)
D_c = r_atom + d_tun
W_tun_wave = point_emitter_spot(V_tun, D_c, 25, 1.5)
assert abs(tunnel_spot(r_atom, d_tun) / W_tun_wave - 1) < 0.15

# ---------------- field emission: barrier ----------------
b_fn = 4 / 3 * work**1.5 / np.sqrt(HB2M)     # exponent is b_fn/F


def barrier_exponent(phi, F):
    width = phi / F
    return 2 * width * quad(lambda s: kappa_of(phi * (1 - s)), 0, 1)[0]


# ---------------- field emission: hyperboloid facing a plane ----------------
def potential(p, V, R, d):                   # 0 on the tip, V on the plane z=0
    a, eta0 = np.sqrt(d * (d + R)), np.sqrt(d / (d + R))
    far = np.sqrt(p[0]**2 + p[1]**2 + (p[2] + a)**2)
    near = np.sqrt(p[0]**2 + p[1]**2 + (p[2] - a)**2)
    return V * (1 - np.arctanh((far - near) / (2 * a)) / np.arctanh(eta0))


def force(p, V, R, d):                       # force on an electron, eV/nm
    a, eta0 = np.sqrt(d * (d + R)), np.sqrt(d / (d + R))
    far = np.sqrt(p[0]**2 + p[1]**2 + (p[2] + a)**2)
    near = np.sqrt(p[0]**2 + p[1]**2 + (p[2] - a)**2)
    eta = (far - near) / (2 * a)
    c = -V / (np.arctanh(eta0) * (1 - eta**2) * 2 * a)
    side = 1 / far - 1 / near
    return np.array([c * p[0] * side, c * p[1] * side,
                     c * ((p[2] + a) / far - (p[2] - a) / near)])


def apex_field(V, R, d):
    a, e2 = np.sqrt(d * (d + R)), d / (d + R)
    return V / (a * np.arctanh(np.sqrt(e2)) * (1 - e2))


def surface_z(q, R, d):
    return d * np.sqrt(1 + q**2 / (R * d))


F0 = apex_field(V_fe, R_tip, d_fe)
L = R_tip * np.sqrt(d_fe / (R_tip + d_fe))
assert abs(barrier_exponent(work, F0) / (b_fn / F0) - 1) < 1e-6
slope = (barrier_exponent(work + .01, F0) - barrier_exponent(work - .01, F0)) / .02
d_F = F0 / (2 * kap_f)
assert abs(slope * d_F - 1) < 1e-4

step = 1e-2
for q in (0.0, 3.0, 9.0):
    p = np.array([q, 0.0, surface_z(q, R_tip, d_fe)])
    up = [potential(p + step * e, V_fe, R_tip, d_fe) for e in np.eye(3)]
    dn = [potential(p - step * e, V_fe, R_tip, d_fe) for e in np.eye(3)]
    grad = (np.array(up) - np.array(dn)) / (2 * step)
    mid = potential(p, V_fe, R_tip, d_fe)
    assert abs(mid) < 1e-9
    assert abs(sum(up) + sum(dn) - 6 * mid) / step**2 < 1e-4
    assert np.allclose(grad, force(p, V_fe, R_tip, d_fe), atol=1e-4)
    law = F0 / np.sqrt(1 + q**2 / L**2)
    assert abs(np.linalg.norm(grad) / law - 1) < 1e-4


def fly(p, v, V, R, d):                      # landing x, y on the plane z=0
    dt = np.sqrt(2 * d / apex_field(V, R, d)) / 150
    land = np.full((2, p.shape[1]), np.nan)
    for _ in range(1500):
        a1 = force(p, V, R, d)
        a2 = force(p + dt / 2 * v, V, R, d)
        v3 = v + dt / 2 * a2
        a3 = force(p + dt / 2 * (v + dt / 2 * a1), V, R, d)
        a4 = force(p + dt * v3, V, R, d)
        pn = p + dt * v + dt**2 / 6 * (a1 + a2 + a3)
        vn = v + dt / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        hit = pn[2] <= 0
        frac = p[2, hit] / (p[2, hit] - pn[2, hit])
        land[:, hit] = p[:2, hit] + frac * (pn[:2, hit] - p[:2, hit])
        if hit.all():
            return land
        p, v = np.where(hit, p, pn), np.where(hit, v, vn)
    raise RuntimeError("some electrons did not land")


def magnification(R, d, q, lift=0.0):
    p = np.array([[q], [0.0], [surface_z(q, R, d)]])
    f = force(p, V_fe, R, d)
    p = p + lift * f / np.linalg.norm(f)
    return fly(p, np.zeros((3, 1)), V_fe, R, d)[0, 0] / q


M_small = magnification(100.0, 1.0, 0.01)
assert abs((M_small - 1) / (5 / 6 * 0.01) - 1) < 0.03
M = magnification(R_tip, d_fe, 0.05)
M_exit = magnification(R_tip, d_fe, 0.05, lift=work / F0)
M_formula = 1 + 5 * d_fe / (6 * R_tip)
M_lines = np.sqrt(1 + d_fe / R_tip)
assert M > M_lines

# source on the tip: closed form against the full emission law
W_source = 2 * L * np.sqrt(2 * LN2 / (b_fn / F0 + 2))
q = np.linspace(0, 1.5 * L, 20001)
F_q = F0 / np.sqrt(1 + q**2 / L**2)
slope_z = q / (R_tip * np.sqrt(1 + q**2 / (R_tip * d_fe)))
weight = (F_q / F0)**2 * np.exp(b_fn / F0 - b_fn / F_q) * np.sqrt(1 + slope_z**2)
area_full = 2 * np.pi * trapezoid(weight * q, q)
area_formula = 2 * np.pi * L**2 / (b_fn / F0 + 2)
# the quadratic expansion leaves terms of order F0/b = 6 percent
assert abs(area_formula / area_full - 1) < 0.12
assert abs(W_source / half_current_diameter(q, weight) - 1) < 0.08

# many electrons: random source point and random transverse velocity
rng = np.random.default_rng(7)
N = 20000
cdf = cumulative_trapezoid(weight * q, q, initial=0)
qs = np.interp(rng.random(N) * cdf[-1], cdf, q)
sz = np.interp(qs, q, slope_z)
sigma = np.sqrt(np.interp(qs, q, F_q) / (2 * kap_f))
v_mer, v_az = sigma * rng.normal(size=N), sigma * rng.normal(size=N)
norm = np.sqrt(1 + sz**2)
pos = np.array([qs, np.zeros(N), surface_z(qs, R_tip, d_fe)])
vel = np.array([v_mer / norm, v_az, v_mer * sz / norm])
xy = fly(pos, vel, V_fe, R_tip, d_fe)
W_fe = 2 * np.median(np.hypot(xy[0], xy[1]))
W_fe_formula = np.hypot(M_formula * W_source, W_point)
# expansions in F0/b and d/R both enter here
assert abs(W_fe_formula / W_fe - 1) < 0.12
assert W_atom < W_point < W_fe < 2 * R_tip

# field enhancement at which one atom would match the whole apex if the
# enhanced field stayed constant across the barrier; an atom's own field fades
# over about its radius, so a real atom needs a larger surface enhancement
gamma = brentq(lambda g: np.log(np.pi * r_atom**2 * g**2 / area_full)
               + b_fn / F0 * (1 - 1 / g), 1, 5)

# ---------------- effects left out of the field-emission model ----------------
f_im = COUL * F0 / work**2


def v_im(f):
    return 1 - f + f * np.log(f) / 6


s_im = v_im(f_im) - f_im * (v_im(f_im + 1e-5) - v_im(f_im - 1e-5)) / 2e-5
t_im = 1 + f_im / 9 - f_im * np.log(f_im) / 18
pref = sc.e**3 * (F0 * 1e9)**2 / (8 * np.pi * sc.h * work * sc.e)
I_plain = pref * np.exp(-b_fn / F0) * area_full * 1e-18
I_image = pref / t_im**2 * np.exp(-v_im(f_im) * b_fn / F0) * area_full * 1e-18
source_im = np.sqrt((b_fn / F0 + 2) / (s_im * b_fn / F0 + 2))
kT = sc.k * 300 / sc.e
thermal = np.pi * kT / d_F / np.sin(np.pi * kT / d_F)
flight = np.sqrt(2 * d_fe / F0) * 1e-9 * np.sqrt(sc.m_e / sc.e)
in_flight = I_image / sc.e * flight

print(f"Work function                     {work:.2f} eV")
print(f"Tip body radius                   {R_tip:.1f} nm")
print(f"Atom radius                       {r_atom:.2f} nm")
print("-- tunnelling mode")
print(f"Bias, gap                         {V_tun:.1f} V, {d_tun:.2f} nm")
print(f"kappa, mean barrier               {kap_t:.2f} 1/nm")
print(f"kappa, trapezoid average          {kap_trap:.2f} 1/nm")
print(f"Spot, atom alone, integrated      {W_atom:.3f} nm")
print(f"Spot, atom alone, formula         {tunnel_spot(r_atom, d_tun):.3f} nm")
print(f"Spot, atom, Airy wave             {W_tun_wave:.3f} nm")
print(f"Spot, smooth body, integrated     {W_body:.2f} nm")
print(f"Spot, body of 4x radius           {W_body4:.2f} nm")
for h in shares:
    print(f"Protrusion {h:.2f} nm: atom share   {100 * shares[h]:.1f} %")
    print(f"Protrusion {h:.2f} nm: spot         {spots[h]:.3f} nm")
print(f"Equal-share protrusion, solved    {h_equal:.3f} nm")
print(f"Equal-share protrusion, formula   {h_formula:.3f} nm")
print(f"Interference bound, h=0.50 nm     {100 * cross:.0f} % of current")
print(f"Image lowering at mid-gap         {image_mid:.2f} eV")
print(f"Spot factor if used throughout    {image_spot:.2f}")
print("-- field-emission mode")
print(f"Bias, gap                         {V_fe:.1f} V, {d_fe:.1f} nm")
print(f"kappa at work function            {kap_f:.2f} 1/nm")
print(f"Apex field                        {F0:.2f} V/nm = {10 * F0:.1f} MV/cm")
print(f"Emission exponent b/F0            {b_fn / F0:.2f}")
print(f"Field fall-off length L           {L:.2f} nm")
print(f"Transverse energy scale d_F       {d_F:.3f} eV")
print(f"Source width on tip, formula      {W_source:.2f} nm")
print(f"Emitting area, integrated         {area_full:.1f} nm^2")
print(f"Magnification, traced             {M:.3f}")
print(f"Magnification, formula            {M_formula:.3f}")
print(f"Magnification, field lines        {M_lines:.3f}")
print(f"Magnification, barrier-exit start {M_exit:.3f}")
print(f"Point-emitter spot, formula       {W_point:.2f} nm")
print(f"Point-emitter spot, Airy wave     {W_point_wave:.2f} nm")
print(f"Smooth-apex spot, traced          {W_fe:.2f} nm")
print(f"Smooth-apex spot, formula         {W_fe_formula:.2f} nm")
print(f"Enhancement, atom=apex, uniform F {gamma:.2f}")
print(f"Current without image force       {I_plain * 1e9:.4f} nA")
print(f"Current with image force          {I_image * 1e9:.2f} nA")
print(f"Source-width factor, image force  {source_im:.3f}")
print(f"Current factor at 300 K           {thermal:.3f}")
print(f"Mean electrons in flight          {in_flight:.1e}")
print("-- comparison")
print(f"Tip diameter                      {2 * R_tip:.1f} nm")
print(f"Area ratio, apex FE / atom tunnel {(W_fe / W_atom)**2:.0f}")
print(f"Area ratio, point FE / atom tun.  {(W_point / W_atom)**2:.1f}")
print("checks complete")
```

It prints:

```
Work function                     4.50 eV
Tip body radius                   20.0 nm
Atom radius                       0.15 nm
-- tunnelling mode
Bias, gap                         3.0 V, 0.80 nm
kappa, mean barrier               8.87 1/nm
kappa, trapezoid average          8.78 1/nm
Spot, atom alone, integrated      0.536 nm
Spot, atom alone, formula         0.545 nm
Spot, atom, Airy wave             0.530 nm
Spot, smooth body, integrated     2.55 nm
Spot, body of 4x radius           5.02 nm
Protrusion 0.25 nm: atom share   9.1 %
Protrusion 0.25 nm: spot         2.380 nm
Protrusion 0.50 nm: atom share   89.5 %
Protrusion 0.50 nm: spot         0.579 nm
Equal-share protrusion, solved    0.379 nm
Equal-share protrusion, formula   0.380 nm
Interference bound, h=0.50 nm     25 % of current
Image lowering at mid-gap         1.25 eV
Spot factor if used throughout    1.14
-- field-emission mode
Bias, gap                         25.0 V, 8.0 nm
kappa at work function            10.87 1/nm
Apex field                        3.92 V/nm = 39.2 MV/cm
Emission exponent b/F0            16.63
Field fall-off length L           10.69 nm
Transverse energy scale d_F       0.180 eV
Source width on tip, formula      5.83 nm
Emitting area, integrated         41.4 nm^2
Magnification, traced             1.327
Magnification, formula            1.333
Magnification, field lines        1.183
Magnification, barrier-exit start 1.288
Point-emitter spot, formula       2.02 nm
Point-emitter spot, Airy wave     2.00 nm
Smooth-apex spot, traced          8.47 nm
Smooth-apex spot, formula         8.03 nm
Enhancement, atom=apex, uniform F 1.50
Current without image force       0.0131 nA
Current with image force          3.28 nA
Source-width factor, image force  1.021
Current factor at 300 K           1.035
Mean electrons in flight          9.8e-05
-- comparison
Tip diameter                      40.0 nm
Area ratio, apex FE / atom tunnel 250
Area ratio, point FE / atom tun.  14.2
checks complete
```
